Index-Two fcc Superlattices: Seven Hermite Forms, Two Orderings

**Seven calculations, two energies**

Place equal numbers of Ga and In atoms on the cation sites of Ga0.5In0.5P so that the pattern repeats with twice the volume of the fcc primitive cell. There are seven such repeat lattices. Minimizing an elastic energy separately for each gives 41.15 meV per cation three times and 62.51 meV four times. Within each group the values differ by at most 7×10⁻¹⁴ meV. Relative to the energies this is about 10⁻¹⁵, the size of rounding error in double precision.

The minimizer was not told that any of the seven were related. The agreement arises because the seven lattices are two crystals in different orientations: L1_0, with alternating (001) layers, and L1_1, with alternating (111) layers. In semiconductor alloys these are called CuAu-type and CuPt-type order.

**Generating each superlattice once**

Let a be the cubic lattice constant. The columns of aA are the primitive vectors, with

A = ½ [[0,1,1],[1,0,1],[1,1,0]].

Matrices are written by rows. A lattice point is r = aAn, with n an integer column. A superlattice has basis aAH, where H is an integer matrix. Its cell holds |det H| lattice points, and this number is the index.

The same superlattice has many bases. H and H′ describe the same one if and only if H′ = HU with U an integer matrix of determinant ±1, because each basis must be an integer combination of the other. Such a U is called unimodular. Column operations (swapping, changing sign, adding an integer multiple of one column to another) are multiplications by unimodular matrices. They reduce H to the Hermite normal form

H = [[a₁,0,0],[b,c,0],[d,e,f]], with a₁, c, f > 0, 0 ≤ b < c and 0 ≤ d, e < f.

To get there, apply Euclid's algorithm to the first row, which cannot vanish because det H ≠ 0. This leaves (a₁,0,0). Do the same to the second row using columns two and three, and make the diagonal positive. Then subtract multiples of column two from column one to bring b into range, and multiples of column three from the first two columns to bring d and e into range.

The form is unique. Suppose H′ = HU, with both matrices in normal form. Then U = H⁻¹H′ is lower triangular with a positive integer diagonal. Its determinant is ±1, so each diagonal entry is 1. The remaining entries obey

b′ = b + c u₂₁,
e′ = e + f u₃₂,
d′ = d + e u₂₁ + f u₃₁.

Since |b′ − b| < c, the first line gives u₂₁ = 0. Likewise |e′ − e| < f gives u₃₂ = 0, and the third line then gives u₃₁ = 0. Hence H′ = H.

For a given diagonal there are c choices of b and f² choices of (d,e). At index two the diagonals (2,1,1), (1,2,1) and (1,1,2) contribute

1 + 2 + 4 = 7.

A blind search over matrices with entries −1, 0, 1, 2 found 51,510 matrices with |det H| = 2, and they describe exactly seven lattices. The box matters: it contains every normal form, so it cannot miss a lattice. With entries −1, 0, 1 alone, the lattice whose first coordinate n₁ is even would be lost. The first row of its basis must be even, hence zero, and the determinant vanishes. The lattices with n₂ or n₃ even would be lost in the same way. This truncation error cannot be cured by higher arithmetic precision.

**Parity and the ordering wave**

At index two the fcc points fall into two classes, the superlattice and its one shifted copy. Adding points adds their classes modulo two. The class of n is therefore fixed by the classes p₁, p₂, p₃ of the three primitive vectors, and

n belongs to the superlattice when p·n is even.

Here p has entries 0 or 1 and is not zero. Each nonzero p gives a different sublattice of index two, so the count is again 2³ − 1 = 7. The columns of H lie in the superlattice, which determines p through

pᵀH ≡ 0 (mod 2).

For example, H₄ = [[1,0,0],[0,1,0],[1,1,2]] requires p₁ + p₃ and p₂ + p₃ to be even. The nonzero solution is p = (1,1,1).

Put species A on even points and B on odd points, and let σ = +1 for A and −1 for B. Then

σ(n) = (−1)^(p·n) = exp(ik·r).

The phase must satisfy k·aAn = πp·n for every n, so k = (π/a)(A⁻¹)ᵀp. Here

A⁻¹ = [[−1,1,1],[1,−1,1],[1,1,−1]],

and in units of 2π/a

k = ½(−p₁+p₂+p₃, p₁−p₂+p₃, p₁+p₂−p₃).

If p has two entries equal to 1, k lies along a cube axis and has length 1. These are the three X points. If p has one or three such entries, k = ½(±1,±1,±1). These are the four L points; k and −k count as one because they differ by 2k, a reciprocal lattice vector.

The layers are the planes k·r = πm. Every integer m occurs, since p has an entry equal to 1, and σ changes sign from one plane to the next. The spacing is

D = π/|k|.

For an X point |k| = 2π/a and D = a/2. For an L point |k| = √3π/a and D = a/√3. The first case is alternating (001) layers, the second alternating (111) layers.

**Removing rotated copies**

A point operation R of the fcc lattice acts on n through an integer matrix G:

RA = AG.

Since R preserves lengths, RᵀR = 1, and

GᵀAᵀAG = AᵀRᵀRA = AᵀA.

A search over integer matrices satisfying this condition gives 48 operations. Operation G carries superlattice i into superlattice j when GH_i and H_j are bases of the same lattice, so that

U = H_j⁻¹GH_i

is an integer matrix. Its determinant need not be tested: det H_i = det H_j and |det G| = 1 already give |det U| = 1.

Take H₁ = diag(1,1,2) and the operation (x,y,z) → (z,−x,−y). Its integer matrix is

G = [[−1,−1,−1],[0,1,0],[1,0,0]].

Multiplying the last column by two gives

GH₁ = [[−1,−1,−2],[0,1,0],[1,0,0]].

With U = [[−1,−1,−2],[0,1,0],[1,0,1]], the first two rows of H₄U are those of U. Its third row is

(−1,−1,−2) + (0,1,0) + 2(1,0,1) = (1,0,0).

Hence H₄U = GH₁, and forms 1 and 4 are one lattice in two orientations.

In general, permuting the cube axes joins the three X lattices, and changing the signs of coordinates joins the four L lattices. There are thus at most two classes.

To show that the two do not merge, use the pair correlation, the average of σσ′ over a shell of neighbours. A point operation preserves distances and cannot change it. For neighbours separated by r, σσ′ = exp(ik·r), which is real, so the correlation is the shell average of cos(k·r). With k in units of 2π/a, averaging over the signs in (a/2)(±1,±1,0) and its permutations gives

Π₁ = ⅓(c_x c_y + c_y c_z + c_z c_x), c_x = cos(πk_x), and likewise for y and z.

For k = (0,0,1) the cosines are 1, 1, −1, and Π₁ = (1 − 1 − 1)/3 = −1/3. For k = ½(1,1,1) every cosine vanishes, and Π₁ = 0. The classes are distinct. Of twelve nearest neighbours, L1_0 has 12(1 − 1/3)/2 = 4 of the same species, while L1_1 has 6. In the second shell, at a(±1,0,0) and its permutations, the correlations are +1 and −1.

Counting fixed lattices gives a second route. Count the pairs (operation, superlattice) in which the operation maps the superlattice to itself. A member of a class of size s is fixed by 48/s operations, so each class contributes 48 pairs in all. The program-independent arithmetic is 3·16 + 4·12 = 96, and the direct count is also 96. The number of classes is 96/48 = 2.

**From lattices to structures**

Two sites can be labelled AA, BB, AB or BA. The first two have the full fcc period and are not index-two structures. The last two differ by a translation t with p·t odd, which interchanges even and odd points. One structure therefore remains per superlattice, and symmetry leaves two in all.

A search over colourings confirms this. Every index-two pattern repeats under doubled lattice vectors, so eight sites and 2⁸ = 256 colourings suffice. Fourteen have index two; translations reduce them to seven, and point operations to two.

The algorithm for a binary alloy is:

1. Generate the Hermite forms of the chosen index.
2. Find the integer matrices G of the parent lattice.
3. Keep one form from each set connected by an integer U.
4. Label the sites of each retained form, and discard labelings with a shorter period.
5. Merge labelings related by translations or by operations that preserve the retained superlattice.

At index three, step 1 gives 1 + 3 + 9 = 13 forms. Each cell has three sites. Up to translation the labelings are AAB and ABB, which differ in composition, so the rule of one structure per superlattice no longer holds.

**Where numerical error can enter**

The inverse of H_j is its adjugate, an integer matrix, divided by its determinant. At index two each entry of U is therefore a multiple of ½. A matrix that fails the test misses an integer by ½ in at least one entry, while rounding errors for these small matrices are near 10⁻¹⁵. Any tolerance well between these limits gives the right decision. At index N the gap may shrink to 1/N. Integer arithmetic avoids the issue: test whether every entry of adj(H_j)GH_i is divisible by N.

A more serious error is to take the point group from a relaxed ordered crystal. Order distorts the cell and removes operations that relate its variants. The enumeration needs the group of the undistorted parent.

The parent must also be the right one. In zinc blende, the anions reduce the 48 operations to 24. The operations lost are the retained ones combined with inversion. Inversion changes n to −n and leaves its parity alone, so it maps every superlattice to itself. The classes of three and four survive.

A (001) surface is different. Four operations of zinc blende keep its outward normal, and the seven lattices then form four classes: {1,4}, {5,7}, {2,3} and {6}. The first two are pairs of L1_1 variants; the others are L1_0. Reduction to two is a bulk result and must not be used to equate variants during growth on this surface.

**Elastic energies for Ga0.5In0.5P**

The model's rest lengths are set to 0.236 nm for Ga–P and 0.254 nm for In–P. These are chosen inputs of typical size, not measured values. Their mean, 0.245 nm, sets a = 4(0.245)/√3 = 0.5658 nm. The layer spacings are 0.2829 nm for L1_0 and 0.3267 nm for L1_1.

A tetragonal cell of L1_0 has edges a/√2, a/√2 and a, or 0.4001, 0.4001 and 0.5658 nm. For L1_1, the vectors (a/2)(1,1,2), (a/2)(1,2,1) and (a/2)(2,1,1) have length a√(3/2) = 0.6930 nm. The cosine of the angle between them is (5/4)/(3/2) = 5/6, so the angle is 33.56°. These are ideal cells, before relaxation.

The Keating energy assigns to each bond of length r and rest length d

E_bond = (3α/8d²)(r² − d²)²,

and to each pair of bonds meeting at an atom

E_angle = (3β/8dd′)(r·r′ + dd′/3)².

The constants are α = 45 N/m and β = 8 N/m, rough values taken equal for both bonds. Since 1 N/m = 6.2415 eV/nm², they are 280.9 and 49.93 eV/nm².

At ideal sites each bond has r = 0.245 nm. Define q = (r² − d²)²/d². It is 3.365×10⁻⁴ nm² for Ga–P and 3.126×10⁻⁴ nm² for In–P, with mean 3.245×10⁻⁴ nm². Four bonds per cation give a stretching energy

4(3/8)(280.9)(3.245×10⁻⁴) eV = 136.7 meV.

For two equal bonds at the tetrahedral angle, r·r′ = −r²/3 and E_angle = βq/24. For unequal bonds dd′ = 0.059944 nm² almost equals r² = 0.060025 nm², and the energy is negligible. Each cation has six pairs of equal bonds. Each anion has two such pairs in L1_0, where its neighbours are two Ga and two In, and three in L1_1, where they are three of one species and one of the other. The bending energies are therefore about

L1_0: (6+2)(49.93)(3.245×10⁻⁴)/24 eV = 5.4 meV,
L1_1: (6+3)(49.93)(3.245×10⁻⁴)/24 eV = 6.1 meV.

The totals agree with the computed 142.1 and 142.8 meV. Before relaxation the orderings are almost degenerate.

Relaxation separates them. Hold the cations fixed, neglect bending, and move an anion by u. Let e_g be the unit vector towards cation g, and δ_g the ideal bond length minus its rest length: +δ for Ga and −δ for In, with δ = 0.009 nm. To first order the misfit becomes δ_g − e_g·u. For tetrahedral directions Σ(e_g·u)² = 4u²/3, so

Σ(δ_g − e_g·u)² = 4δ² − 2u·S + 4u²/3, S = Σδ_g e_g.

The minimum lies at u = 3S/4 and equals 4δ² − 3S²/4. With two neighbours of each species, S² = 16δ²/3 and the misfit vanishes. With three of one and one of the other, S² = 4δ² and δ² remains. The anion can move towards some neighbours and away from others, but it cannot change the mean of its four bond lengths to first order.

Near its rest length a bond has energy (3/2)αδ². The remaining misfit thus costs 1.5(280.9)(0.009)² eV = 34 meV in L1_1 and nothing in L1_0. The full minimization, with bending, cation motion and a free cell shape, gives 41.1 and 62.5 meV, a difference of about 21 meV. At these minima bending costs about 32 meV in both orderings, while stretching costs 9 meV in L1_0 and 31 meV in L1_1. Bending stiffness still matters, because it holds the cations near their sites. Without it they could move and, to first order, remove the misfit in L1_1 too. The simple estimate has the right sign and order of magnitude. It does not give the displacements reliably: it predicts 0.016 nm for L1_0 and 0.014 nm for L1_1, while the largest relaxed offsets of an anion from the centre of its four cations are 0.0115 and 0.0120 nm.

The cell also stretches along the ordering axis relative to the directions across it, by 0.32% in L1_0 and 0.52% in L1_1. These strains are small because both bonds were given the same constants, and they should not be read as values for the real alloy. With stiffer Ga–P than In–P bonds (α = 47.3 and 43.0 N/m, β = 10.4 and 6.2 N/m, geometric mean of β for mixed angles) they become about 2.1% and 1.7%, while the energies change only to about 40 and 61 meV. The strain distorts the translation vectors, but neither it nor the shifts change which parent sites those vectors connect. The integer matrix H therefore still labels the relaxed crystal correctly.

**What the small residuals do and do not measure**

At an energy minimum the gradient vanishes. A coordinate error η changes the energy by

E − E_min ≈ ½ηᵀKη,

where K is the matrix of second derivatives. The energy error is second order in η, which helps the seven energies agree so closely. Repeating each ordering in an eight-cation cell from a randomly disturbed start shifts the energy by less than 10⁻¹³ meV per cation. This tests the cell size and the minimization for the same model.

It says nothing about the inputs. To leading order the misfits are proportional to the difference between the two rest lengths, and the energy to its square. Changing that difference from 0.018 to 0.019 nm raises the energies by (19/18)² − 1 = 11%. Scaling α and β together scales the energies by the same factor. The ratio β/α matters as well: changing β from 6 to 10 N/m at fixed α moves the L1_0 energy from 33 to 49 meV and the L1_1 energy from 54 to 70 meV, while their difference stays near 21 meV. The separate energies are therefore rough values and their difference is the more stable quantity; further digits serve only to compare solutions of the same equations.

**Setting the result beside a real film**

Ga0.5In0.5P is close to lattice-matched to GaAs, and films grown on (001) GaAs can show partial CuPt-type order, which may be confined to two of the four variants. The bond lengths and force constants used here are typical in size. The model nevertheless gives CuPt-type order the higher bulk elastic energy, so this energy does not explain its appearance. The division into four surface classes permits a preference for one pair of variants but does not say which. Surface reconstruction, chemical energy differences and long-range electrostatics are absent from the model. At a rough growth temperature of 900 K, ideal random mixing lowers the free energy by kT ln 2, or 54 meV per cation. In bulk equilibrium, full order is favoured over ideal random mixing only if the random alloy lies higher in energy than the ordered crystal by more than this amount. That energy difference, which may have either sign, was not computed, so full order cannot be assumed. A film can also keep order formed at its surface if atoms in the bulk move too slowly to remove it. If site occupations are independent and the mean σ on each site is multiplied by S₀, pair correlations between different sites are multiplied by S₀². For an illustrative S₀ = 0.5, the second-shell value in L1_1 changes from −1 to −0.25. A substrate also restrains the cell shape, which was free here; the resulting energy change was not computed.

The full list of forms, wave vectors and energies is in the numerical output.

Values computed for the example and the checks

```
index-2 matrices in blind search: 51510 ; lattices: 7
operations: fcc 48 , zinc blende 24 , (001) surface 4
no. | H by rows | p | k (2pi/a) | type | energy (meV/cation)
1 | [[1, 0, 0], [0, 1, 0], [0, 0, 2]] | [0, 0, 1] | [0.5, 0.5, -0.5] | L1_1 | 62.5071
2 | [[1, 0, 0], [0, 1, 0], [0, 1, 2]] | [0, 1, 1] | [1.0, 0.0, 0.0] | L1_0 | 41.1473
3 | [[1, 0, 0], [0, 1, 0], [1, 0, 2]] | [1, 0, 1] | [0.0, 1.0, 0.0] | L1_0 | 41.1473
4 | [[1, 0, 0], [0, 1, 0], [1, 1, 2]] | [1, 1, 1] | [0.5, 0.5, 0.5] | L1_1 | 62.5071
5 | [[1, 0, 0], [0, 2, 0], [0, 0, 1]] | [0, 1, 0] | [0.5, -0.5, 0.5] | L1_1 | 62.5071
6 | [[1, 0, 0], [1, 2, 0], [0, 0, 1]] | [1, 1, 0] | [0.0, 0.0, 1.0] | L1_0 | 41.1473
7 | [[2, 0, 0], [0, 1, 0], [0, 0, 1]] | [1, 0, 0] | [-0.5, 0.5, 0.5] | L1_1 | 62.5071
bulk classes: [[1, 4, 5, 7], [2, 3, 6]]
(001) surface classes: [[1, 4], [2, 3], [5, 7], [6]]
sum of fixed superlattices over fcc operations: 96
colourings of index 2: 14 ; up to translation: 7 ; up to all symmetry: 2
witness: form 1 to form 4 , G = [[-1, -1, -1], [0, 1, 0], [1, 0, 0]]
  Cartesian operation = [[0, 0, 1], [-1, 0, 0], [0, -1, 0]]
  unimodular change of basis U = [[-1, -1, -2], [0, 1, 0], [1, 0, 1]]
input bonds Ga-P, In-P: 0.236, 0.254 nm
input stretch, bend constants: 45, 8 N/m
cubic constant from mean bond: 0.5658 nm
Keating bulk modulus: 84.25 GPa; formula 84.25 GPa
L1_0 cell edges: 0.4001, 0.5658 nm
L1_1 cell edge: 0.6930 nm; angle 33.557 deg
L1_0: layer spacing 0.2829 nm
  pair correlations, shells 1 and 2: -0.3333, 1.0000
  elastic energy, ideal sites: 142.14 meV/cation
  elastic energy, relaxed: 41.15 meV/cation
  mean relaxed bonds Ga-P, In-P: 0.2383, 0.2516 nm
  largest anion offset from cation centroid: 0.0115 nm
  strain along minus across ordering axis: 0.00317
  shift in 8-cation cell: -2.1e-14 meV/cation
L1_1: layer spacing 0.3267 nm
  pair correlations, shells 1 and 2: 0.0000, -1.0000
  elastic energy, ideal sites: 142.81 meV/cation
  elastic energy, relaxed: 62.51 meV/cation
  mean relaxed bonds Ga-P, In-P: 0.2395, 0.2502 nm
  largest anion offset from cation centroid: 0.0120 nm
  strain along minus across ordering axis: 0.00518
  shift in 8-cation cell: -2.8e-14 meV/cation
largest energy spread inside a class: 6.9e-14 meV/cation
elastic energy L1_1 minus L1_0: 21.36 meV/cation
kT ln2 at 900 K: 53.76 meV/cation
```
